# When electron and hole Schottky barriers sum to the band gap: test program

```python
"""Electron and hole barriers at one metal-semiconductor interface.

Result under test: PHI_n + PHI_p = E_gap when the Fermi position at the
interface, zeta = E_F - E_v(0), is the same for n-type and p-type samples.
With a layer of thickness delta and permittivity EPS_LAYER the sum is
    E_gap - S*kappa*(|sigma_n| + |sigma_p|),
    kappa = 4 pi COULOMB delta / EPS_LAYER,  S = 1/(1 + kappa*D_s),
sigma = space charge per area, D_s = interface states per area and energy.
Energies in eV, lengths in angstrom, charges in units of e.
The independent road is a nonlinear Poisson solver with both carriers.
y(x) denotes E_c(x) - E_F; doping is positive for donors.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
COULOMB = HARTREE * BOHR            # e^2/(4 pi eps0) in eV angstrom
FOUR_PI_K = 4 * np.pi * COULOMB

GAP, AFFINITY, KT = 1.20, 4.00, 0.025
EPS, EPS_LAYER = 12.0, 1.0
N_BAND = 2e-5                       # effective density of states, both bands
NEUTRAL = 0.40                      # neutrality level above E_v(0)


def bulk_offset(density):
    """Distance of the bulk Fermi level from the majority band edge."""
    return KT * np.log(N_BAND / density)


def solve_contact(doping, delta, states, work_function):
    """Return x, y(x) and the integrated space charge per area."""
    density = abs(doping)
    debye = np.sqrt(EPS * KT / (FOUR_PI_K * density))
    x = np.linspace(0.0, 20 * debye, 4001)
    h = x[1]
    offset = bulk_offset(density)
    y = np.full(x.size, offset if doping > 0 else GAP - offset)
    cell = np.full(x.size, h)
    cell[0] = h / 2
    g = EPS / (FOUR_PI_K * h)
    g_layer = EPS_LAYER / (FOUR_PI_K * delta)
    y_metal = work_function - AFFINITY
    for _ in range(200):
        electrons = N_BAND * np.exp(-y / KT)
        holes = N_BAND * np.exp((y - GAP) / KT)
        space = (doping + holes - electrons) * cell
        charge = space.copy()
        slope = (holes + electrons) / KT * cell
        charge[0] -= states * (GAP - y[0] - NEUTRAL)
        slope[0] += states
        residual = np.zeros(x.size)
        residual[1:-1] = g * (y[2:] - 2 * y[1:-1] + y[:-2]) - charge[1:-1]
        residual[0] = (g * (y[1] - y[0]) - g_layer * (y[0] - y_metal)
                       - charge[0])
        bands = np.zeros((3, x.size))
        bands[0, 1:] = g
        bands[1] = -2 * g - slope
        bands[1, 0] = -g - g_layer - slope[0]
        bands[1, -1] = 1.0
        bands[2, :-2] = g
        step = solve_banded((1, 1), bands, -residual)
        y = y + step
        if np.max(np.abs(step)) < 1e-8:
            return x, y, float(np.sum(space))
    raise RuntimeError("Poisson solver did not converge")


def capacitance_barrier(doping, work_function):
    """Barrier from the intercept of 1/C^2 for a nearly abrupt contact."""
    sign = np.sign(doping)
    thin, dv = 1e-3, 0.002
    biases = (0.0, 0.1)             # reverse bias
    inverse_square = []
    for bias in biases:
        q = [solve_contact(doping, thin, 0.0,
                           work_function + sign * (bias + s * dv))[2]
             for s in (-1, 1)]
        inverse_square.append((2 * dv / (q[1] - q[0])) ** 2)
    slope = (inverse_square[1] - inverse_square[0]) / biases[1]
    intercept = inverse_square[0] / slope
    slope_formula = 2 * FOUR_PI_K / (EPS * abs(doping))
    assert abs(slope / slope_formula - 1) < 2e-3
    return bulk_offset(abs(doping)) + KT + intercept, intercept + KT


def space_charge(bending, density):
    """Magnitude of depletion charge from the integrated Poisson equation."""
    energy = bending - KT * (1 - np.exp(-bending / KT))
    return np.sqrt(2 * EPS * density * energy / FOUR_PI_K)


def layer_formula(doping, delta, states, work_function):
    """Return zeta, signed space charge, S and kappa from the formulas."""
    density = abs(doping)
    kappa = FOUR_PI_K * delta / EPS_LAYER
    s_factor = 1 / (1 + kappa * states)
    ideal = AFFINITY + GAP - work_function
    offset = bulk_offset(density)

    def sigma(zeta):
        if doping > 0:
            return space_charge(GAP - zeta - offset, density)
        return -space_charge(zeta - offset, density)

    def mismatch(zeta):
        return (zeta - s_factor * (ideal + kappa * sigma(zeta))
                - (1 - s_factor) * NEUTRAL)

    zeta = brentq(mismatch, offset + 1e-6, GAP - offset - 1e-6, xtol=1e-13)
    return zeta, sigma(zeta), s_factor, kappa


DOPING = 1e-7
print(f"Coulomb constant e^2/(4 pi eps0) = {COULOMB:.4f} eV angstrom")
print(f"gap = {GAP:.2f} eV, affinity = {AFFINITY:.2f} eV, kT = {KT:.3f} eV")
print(f"permittivity: semiconductor {EPS:.0f}, layer {EPS_LAYER:.0f}")
print(f"band density of states = {N_BAND:.1e} angstrom^-3")
print(f"doping, n and p = {DOPING:.1e} angstrom^-3")
print(f"bulk offset xi = {bulk_offset(DOPING):.4f} eV")
print(f"neutrality level zeta_0 = {NEUTRAL:.2f} eV")

print("Nearly abrupt contact, barriers from simulated 1/C^2 intercepts:")
for metal in (4.70, 4.60):
    phi_n, bend_n = capacitance_barrier(DOPING, metal)
    phi_p, bend_p = capacitance_barrier(-DOPING, metal)
    assert abs(phi_n - (metal - AFFINITY)) < 1e-3
    assert abs(phi_p - (AFFINITY + GAP - metal)) < 1e-3
    assert abs(phi_n + phi_p - GAP) < 1e-3
    print(f" work function {metal:.2f} eV: bending n {bend_n:.3f} eV,"
          f" p {bend_p:.3f} eV")
    print(f"  PHI_n = {phi_n:.3f} eV, PHI_p = {phi_p:.3f} eV,"
          f" sum = {phi_n + phi_p:.3f} eV")
    if metal == 4.70:
        print(f"  sum in atomic units = {(phi_n + phi_p) / HARTREE:.5f}"
              " hartree")

print("Contacts with a layer, work function 4.70 eV:")
deficits = {}
cases = {"reference": (3.0, 0.0, 1e-7),
         "thin layer": (0.3, 0.0, 1e-7),
         "weak doping": (3.0, 0.0, 1e-9),
         "interface states": (3.0, 0.01, 1e-7),
         "strong pinning": (3.0, 0.1, 1e-7)}
for name, (delta, states, density) in cases.items():
    y_n = solve_contact(density, delta, states, 4.70)[1]
    y_p = solve_contact(-density, delta, states, 4.70)[1]
    phi_n, phi_p = y_n[0], GAP - y_p[0]
    zeta_n, sig_n, s_factor, kappa = layer_formula(density, delta,
                                                   states, 4.70)
    zeta_p, sig_p, _, _ = layer_formula(-density, delta, states, 4.70)
    predicted = s_factor * kappa * (abs(sig_n) + abs(sig_p))
    deficit = GAP - phi_n - phi_p
    assert abs(phi_n - (GAP - zeta_n)) < 1e-4
    assert abs(phi_p - zeta_p) < 1e-4
    assert deficit > 0 and abs(deficit - predicted) < 1e-4
    deficits[name] = deficit
    print(f" {name}: delta = {delta:.1f} angstrom,"
          f" D_s = {states:.2f} eV^-1 angstrom^-2,"
          f" N = {density:.0e} angstrom^-3")
    print(f"  S = {s_factor:.4f}, kappa = {kappa:.2f} eV angstrom^2,"
          f" sigma_n = {sig_n:.3e}, sigma_p = {sig_p:.3e} angstrom^-2")
    print(f"  solver: PHI_n = {phi_n:.4f}, PHI_p = {phi_p:.4f},"
          f" sum = {phi_n + phi_p:.4f}, deficit = {deficit:.4f} eV")
    print(f"  formula: deficit = {predicted:.4f} eV")
assert deficits["thin layer"] < 0.2 * deficits["reference"]
assert deficits["weak doping"] < 0.2 * deficits["reference"]
assert deficits["interface states"] < deficits["reference"]
assert deficits["strong pinning"] < 0.2 * deficits["interface states"]

print("Image force, nearly abrupt contact, work function 4.70 eV:")
transport_sum = 0.0
for label, doping in (("electron", DOPING), ("hole", -DOPING)):
    x, y, charge = solve_contact(doping, 1e-3, 0.0, 4.70)
    edge = y if doping > 0 else GAP - y
    total = edge[1:] - COULOMB / (4 * EPS * x[1:])
    top = np.argmax(total)
    lowering = edge[0] - total[top]
    field = FOUR_PI_K * abs(charge) / EPS
    formula = np.sqrt(COULOMB * field / EPS)
    # the formula takes the field as constant up to the maximum
    assert abs(lowering - formula) < 1e-3
    transport_sum += total[top]
    print(f" {label}: field = {field:.3e} eV/angstrom,"
          f" maximum at {x[1:][top]:.1f} angstrom")
    print(f"  lowering: profile {lowering:.4f} eV, formula {formula:.4f} eV")
assert transport_sum < GAP - 0.01
print(f" sum of lowered barriers = {transport_sum:.4f} eV")

print("all tests passed")
```

Output:

```
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
gap = 1.20 eV, affinity = 4.00 eV, kT = 0.025 eV
permittivity: semiconductor 12, layer 1
band density of states = 2.0e-05 angstrom^-3
doping, n and p = 1.0e-07 angstrom^-3
bulk offset xi = 0.1325 eV
neutrality level zeta_0 = 0.40 eV
Nearly abrupt contact, barriers from simulated 1/C^2 intercepts:
 work function 4.70 eV: bending n 0.568 eV, p 0.368 eV
  PHI_n = 0.700 eV, PHI_p = 0.500 eV, sum = 1.200 eV
  sum in atomic units = 0.04410 hartree
 work function 4.60 eV: bending n 0.468 eV, p 0.468 eV
  PHI_n = 0.600 eV, PHI_p = 0.600 eV, sum = 1.200 eV
Contacts with a layer, work function 4.70 eV:
 reference: delta = 3.0 angstrom, D_s = 0.00 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 1.0000, kappa = 542.85 eV angstrom^2, sigma_n = 8.130e-05, sigma_p = -6.390e-05 angstrom^-2
  solver: PHI_n = 0.6559, PHI_p = 0.4653, sum = 1.1212, deficit = 0.0788 eV
  formula: deficit = 0.0788 eV
 thin layer: delta = 0.3 angstrom, D_s = 0.00 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 1.0000, kappa = 54.29 eV angstrom^2, sigma_n = 8.447e-05, sigma_p = -6.704e-05 angstrom^-2
  solver: PHI_n = 0.6954, PHI_p = 0.4964, sum = 1.1918, deficit = 0.0082 eV
  formula: deficit = 0.0082 eV
 weak doping: delta = 3.0 angstrom, D_s = 0.00 eV^-1 angstrom^-2, N = 1e-09 angstrom^-3
  S = 1.0000, kappa = 542.85 eV angstrom^2, sigma_n = 7.493e-06, sigma_p = -5.456e-06 angstrom^-2
  solver: PHI_n = 0.6959, PHI_p = 0.4970, sum = 1.1930, deficit = 0.0070 eV
  formula: deficit = 0.0070 eV
 interface states: delta = 3.0 angstrom, D_s = 0.01 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 0.1556, kappa = 542.85 eV angstrom^2, sigma_n = 9.063e-05, sigma_p = -5.795e-05 angstrom^-2
  solver: PHI_n = 0.7768, PHI_p = 0.4107, sum = 1.1875, deficit = 0.0125 eV
  formula: deficit = 0.0125 eV
 strong pinning: delta = 3.0 angstrom, D_s = 0.10 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 0.0181, kappa = 542.85 eV angstrom^2, sigma_n = 9.212e-05, sigma_p = -5.686e-05 angstrom^-2
  solver: PHI_n = 0.7973, PHI_p = 0.4013, sum = 1.1985, deficit = 0.0015 eV
  formula: deficit = 0.0015 eV
Image force, nearly abrupt contact, work function 4.70 eV:
 electron: field = 1.279e-03 eV/angstrom, maximum at 15.5 angstrom
  lowering: profile 0.0390 eV, formula 0.0392 eV
 hole: field = 1.016e-03 eV/angstrom, maximum at 17.4 angstrom
  lowering: profile 0.0347 eV, formula 0.0349 eV
 sum of lowered barriers = 1.1263 eV
all tests passed
```
